# McWhorter 1/f noise from independent tunnelling traps in an oxide, part 2

Electrons hop between a transistor's channel and oxide traps at depth $x$ from the channel. Does the resulting gate-voltage noise $S_V$ still follow $1/f$ when both the relaxation time $\tau$ and the voltage step depend on $x$?

Spectra are one-sided, with $\omega=2\pi f$. Traps switch independently. One trap, full with probability $p$, gives

$$S(f)=4p(1-p)\frac{\tau}{1+\omega^2\tau^2}.$$

In the elastic model, electrons tunnel at constant energy $E$, channel states are assumed at all trap energies, and $p=F$, with Fermi level $E_F$:

$$F(E)=\frac{1}{1+e^{(E-E_F)/kT}} .$$

For barrier $\Phi$ and tunnelling mass $m$,

$$\tau(x)=\tau_0e^{x/\lambda},\qquad \lambda=\frac{1}{2\kappa}=\frac{\hbar}{2\sqrt{2m\Phi}} .$$

Traps of density $N_t$ (per volume and energy) fill $0<x<d$ under gate area $A$. Their total number has the spectrum

$$S_N(f)=4N_tAkT\int_0^d\frac{\tau(x)}{1+\omega^2\tau(x)^2}\,\mathrm dx .$$

With $M=N_tAkT\lambda$ and $\tau_{\max}=\tau_0e^{d/\lambda}$, this becomes $S_N\simeq M/f$ for $1/\tau_{\max}\ll\omega\ll1/\tau_0$. An energy-dependent prefactor in $\tau$ leaves this plateau unchanged; elastic, spin-doubled capture and constant-capture rates were tested. In $u=\ln\omega\tau$, the depth weight is $1/(2\cosh u)$, centred at the active depth

$$x_f=\lambda\ln\frac{1}{\omega\tau_0}.$$

One trapped electron, of charge magnitude $q$, shifts the gate voltage needed for fixed channel charge by

$$\delta V=-\left(-\frac{q}{A\varepsilon}\right)(t_{\rm ox}-x)=\frac{q}{AC_{\rm ox}}\left(1-\frac{x}{t_{\rm ox}}\right),\qquad C_{\rm ox}=\frac{\varepsilon}{t_{\rm ox}} ,$$

where $t_{\rm ox}$ is the oxide thickness and $\varepsilon$ its permittivity. The weighted average of $(1-x/t_{\rm ox})^2$ is called the image factor.

The example is an n-channel silicon transistor with SiO$_2$ oxide: gate width $W=10\ \mu$m, length $L=1\ \mu$m, $t_{\rm ox}=10$ nm, $d=3$ nm, $N_t=10^{17}$ cm$^{-3}$eV$^{-1}$, $\tau_0=10^{-10}$ s, $\Phi=3.1$ eV, $m=0.42\,m_0$ ($m_0$ is the free-electron mass), $\lambda=0.08553$ nm. At 300 K, $kT=25.85$ meV and $M=2.211$. $S_N$ stays within 1% of $M/f$ from $5.9\times10^{-5}$ to $2.5\times10^7$ Hz.

**A.** Approximately. Square the voltage step inside the depth integral and put $x=x_f+\lambda u$. Well inside the band the limits may be extended to infinity:

$$S_V=\left(\frac q{AC_{\rm ox}}\right)^2\frac{4M}{\omega}\int_{-\infty}^{\infty}\left(1-\frac{x_f+\lambda u}{t_{\rm ox}}\right)^2\frac{\mathrm du}{2\cosh u}.$$

Expand the square. The term linear in $u$ vanishes because the weight is even. The other two terms follow from the integral

$$I(a)=\int_{-\infty}^\infty\frac{e^{au}}{2\cosh u}\,\mathrm du,\qquad |a|<1 .$$

Shifting $u$ by $i\pi$ multiplies the integrand by $-e^{i\pi a}$. A rectangular contour between the two lines encloses the pole at $u=i\pi/2$, whose residue is $e^{i\pi a/2}/(2i)$. The vertical sides vanish at infinity, so

$$I(a)(1+e^{i\pi a})=\pi e^{i\pi a/2},\qquad
I(a)=\frac{\pi}{2\cos(\pi a/2)}=\frac\pi2\left(1+\frac{\pi^2a^2}{8}+\cdots\right).$$

Thus $I(0)=\pi/2$, and the second derivative at zero gives $\int u^2\,\mathrm du/(2\cosh u)=\pi^3/8$. Insert both and use $4M/\omega\times\pi/2=M/f$:

$$S_V(f)=\left(\frac q{AC_{\rm ox}}\right)^2\frac Mf\,B(f),\qquad
B=\left(1-\frac{x_f}{t_{\rm ox}}\right)^2+\left(\frac{\pi\lambda}{2t_{\rm ox}}\right)^2 .$$

The factor $B$ varies with the logarithm of frequency, so the voltage noise is close to $1/f$ without following it strictly.

**Q.** How much does $B$ matter?

**A.** At 1 Hz, $x_f=0.08553\ln[1/(2\pi\times10^{-10})]=1.81$ nm, and $B=0.67$. At 1 kHz the active depth is 1.22 nm and $B=0.77$. Faster traps lie closer to the channel and act on it more strongly.

The small second term of $B$ may be dropped to find the slope. Since $\mathrm dx_f/\mathrm d\ln f=-\lambda$,

$$-\frac{\mathrm d\ln S_V}{\mathrm d\ln f}\simeq1-\frac{2\lambda}{t_{\rm ox}-x_f}=1-\frac{0.171}{8.19}=0.979,$$

which agrees with the exponent calculated from the full formula around 1 Hz.

**Q.** Give me volts.

**A.** The oxide capacitance is $0.345\ \mu$F/cm$^2$, so the whole gate has $3.45\times10^{-14}$ F. One electron at the interface shifts the voltage by

$$\frac q{AC_{\rm ox}}=\frac{1.602\times10^{-19}}{3.453\times10^{-14}}=4.64\ \mu{\rm V}.$$

At 1 Hz this gives

$$S_V=(4.64\times10^{-6})^2\times2.211\times0.6706=3.2\times10^{-11}\ {\rm V^2/Hz},$$

or $5.65\ \mu{\rm V}/\sqrt{\rm Hz}$. Leaving out the image factor would give $4.8\times10^{-11}$ V$^2$/Hz.

Written with $M$ expanded, the result is $S_V=q^2N_tkT\lambda B/(AC_{\rm ox}^2f)$. At fixed trap density, oxide, temperature and frequency, a larger gate area therefore lowers the average voltage noise as $1/A$.

**Q.** And the drain current?

**A.** Let $V_{\rm ov}=0.5$ V be the gate voltage above threshold and $V_D=0.05$ V the drain voltage. At low drain voltage, with constant mobility $\mu$,

$$I=\beta\left(V_{\rm ov}-\frac{V_D}{2}\right)V_D,\qquad \beta=\mu C_{\rm ox}\frac WL,\qquad g_m=\frac{\partial I}{\partial V_{\rm ov}}=\beta V_D .$$

A threshold shift $\delta V$ changes the current by $-g_m\delta V$. The sign disappears on squaring, and $I/g_m=V_{\rm ov}-V_D/2=0.475$ V. Hence

$$\frac{S_I}{I^2}=\frac{S_V}{(I/g_m)^2}=\frac{3.19\times10^{-11}}{0.475^2}=1.4\times10^{-10}\ {\rm Hz^{-1}}$$

at 1 Hz.

For $\mu=300$ cm$^2$/Vs, the channel's thermal current noise is approximately $4kTI/V_D$, with $kT$ in joules. Divided by $g_m^2$, it is $3.0\times10^{-15}$ V$^2$/Hz at the gate. The two noise sources are equal at about 13 kHz, with the frequency dependence of $B$ included.

**Q.** Your $M$ is only about two. Can two traps make a smooth spectrum?

**A.** $M$ counts traps in an energy width $kT$ and one factor $e$ of relaxation time. The window in $u$ and the energy weight both have tails, so more traps contribute. The spread can be calculated. Let traps be placed independently at random. A small cell with mean trap number $n\ll1$ and single-trap spectrum $s$ contributes $ns$ to the mean and, to leading order in $n$, $ns^2$ to the variance between devices.

Use $\epsilon=(E-E_F)/kT$. The mean trap number in a cell is $M\,\mathrm d\epsilon\,\mathrm du$, and

$$s=\frac4\omega F(1-F)\frac1{2\cosh u}.$$

Because $\mathrm dF=-F(1-F)\,\mathrm d\epsilon$, the energy part of the variance is

$$\int F^2(1-F)^2\,\mathrm d\epsilon=\int_0^1F(1-F)\,\mathrm dF=\frac16 .$$

The depth part is $\int\mathrm du/(4\cosh^2u)=\frac12$. The variance is therefore $16M/(12\omega^2)=4M/(3\omega^2)$, while the mean is $2\pi M/\omega$. Their relative spread is

$$\frac{\Delta S_N}{\langle S_N\rangle}=\left(\frac{4M/3}{4\pi^2M^2}\right)^{1/2}=\frac{1}{\sqrt{3\pi^2M}} .$$

For $M=2.211$ this is 0.124, relative to the mean. Three thousand simulated devices with random traps gave 0.124 at 1 Hz. This concerns the trapped number without the image factor.

**Q.** What happens if I cool the same transistor to 4.2 K?

**A.** Hold $N_t$, $\lambda$, $\tau_0$ and the geometry fixed. Then $M$ falls in proportion to $T$, to $2.211\times4.2/300=0.031$. The formula for the average spectrum predicts noise lower by the same ratio. This follows from holding $N_t$ fixed; measured transistors generally do not become quieter in proportion to $T$ on cooling to a few kelvin, which is usually attributed to a larger density of states close to the band edge. Within the model, the relative spread becomes 1.045. A simulation of 150,000 devices gave 1.048.

The effective number over all depths, $Md/\lambda$, is now only about $0.031\times35=1.1$. A single device then shows a few separate Lorentzians, or very little noise at the chosen frequency. The $1/f$ law describes the average over many such devices and no longer a typical one.

**Q.** You postponed the band edge. Are there really channel states opposite all the active traps?

**A.** At 300 K there are not. The channel density is $n=C_{\rm ox}V_{\rm ov}/q=1.08\times10^{12}$ cm$^{-2}$. Take the lowest silicon subband alone, with two valleys, two spins and mass $0.19\,m_0$, and let $D$ be its constant density of states. Integrating the Fermi function above its edge $E_0$ gives

$$n=DkT\ln\left[1+e^{-(E_0-E_F)/kT}\right].$$

Solving this puts $E_0$ about 31 meV above $E_F$. With $\epsilon_0=(E_0-E_F)/kT$, the share of the energy weight above the edge is

$$\int_{\epsilon_0}^{\infty}F(1-F)\,\mathrm d\epsilon=F(E_0)=0.23 .$$

Strictly elastic tunnelling would give about 0.23 of the noise quoted so far. Including higher subbands would lower $E_F$ at fixed $n$ and reduce this share appreciably, so 0.23 is an upper estimate.

The full value needs traps below the edge to exchange electrons inelastically, with energy taken from or given to the lattice. If those rates obey detailed balance and keep the factor $e^{-x/\lambda}$, the energy-dependent prefactor leaves the plateau of $S_N$ unchanged, provided the active depths at all energies that matter stay well inside the trap layer. At 4.2 K and the same channel density, the ideal subband edge lies well below $E_F$, and the share is 1 to the printed precision. With strictly elastic exchange, the cold noise would therefore be at least $0.014/0.23\approx0.06$ of the warm noise, not 0.014.

**Q.** If inelastic capture needs thermal activation, the depth scale changes as well.

**A.** Yes. A common capture barrier $E_b$ multiplies $\tau_0$ by $e^{E_b/kT}$ and moves the active depth towards the channel by $\lambda E_b/kT$. For $E_b=0.3$ eV at 300 K, the shift is $0.0855\times0.3/0.02585=0.99$ nm. The active depth at 1 Hz falls from 1.81 to 0.82 nm, and $B$ rises from 0.67 to 0.84. The voltage noise at 1 Hz rises by about a quarter. The upper edge of the band drops by the factor $e^{E_b/kT}\approx1.1\times10^5$, so the 1% limit moves from $2.5\times10^7$ Hz to about 230 Hz, and the crossing with thermal noise found earlier no longer lies in the $1/f$ band.

At 4.2 K the same expression would require a shift of about 70 nm, far more than the trap layer. Such traps would be frozen on any practical time scale if activation were their only route. The cold estimate therefore assumes capture without such a barrier.

**Q.** A trapped charge also scatters channel electrons. You have let it change only their number.

**A.** Suppose a trapped charge density $Q_t$, in magnitude, adds scattering according to $1/\mu=1/\mu_0+\alpha Q_t$. Differentiation gives $\delta\mu/\mu=-\alpha\mu\,\delta Q_t$. Treat the charge as lying at the interface, so that $\delta V=\delta Q_t/C_{\rm ox}$. The two effects add:

$$\frac{\delta I}{I}=-\frac{g_m}{I}\delta V-\alpha\mu C_{\rm ox}\delta V
=-\frac{g_m}{I}\delta V\left(1+\alpha\mu C_{\rm ox}\frac I{g_m}\right).$$

This sign applies to a trap that is charged when full. With the rough value $\alpha=10^4$ V s/C, the added term is

$$10^4\times300\times3.45\times10^{-7}\times0.475=0.49,$$

and the noise is multiplied by $1.49^2=2.2$. This factor belongs to charge at the interface. For deeper traps, scattering weakens faster than the voltage step: a potential component of wavevector $k$ decays as about $e^{-kx}$, so the scattering rate falls as about $e^{-2kx}$. With the thermal wavevector $\sqrt{2(0.19\,m_0)kT}/\hbar\approx0.36$ nm$^{-1}$ this is 0.27 at 1.81 nm, against 0.82 for the voltage step. The added term becomes roughly $0.49\times0.27/0.82=0.16$ and the noise factor roughly 1.35. For a trap that is charged when empty, capture reduces scattering and the added term has the opposite sign.

**Q.** What about the barrier? A gate field tilts it.

**A.** At 1 MV/cm, or 0.1 V/nm, the barrier at 1.81 nm has dropped from 3.1 to 2.92 eV. Since $\lambda\propto\Phi^{-1/2}$, its local value rises by a factor $\sqrt{3.1/2.92}=1.03$. The level-width calculation with a tilted barrier gave 1.029. The density of traps in $\ln\tau$ is proportional to the local $\lambda$, so this raises $S_N$ by about 3%.

The field is roughly a tenth of the breakdown field of SiO$_2$. The calculated tunnelling factor across the whole oxide is about $10^{-46}$, so direct leakage can be ignored in this ideal barrier.

**Q.** Then there is the trap density, which need not be flat, and the repulsion you left out when adding spectra.

**A.** If $N_t$ varies as $e^{E/E_1}$ with $E_1=0.2$ eV, its linear variation cancels against the even weight $F(1-F)$, provided traps on both sides of $E_F$ take part; with elastic exchange above the band edge only, it does not cancel. The remaining effect raises the noise by 2.8%, relative to a flat density with the same value at $E_F$.

For the repulsion, use a mean-field estimate. A trapped sheet has at least the capacitance $C_{\rm ox}$ to its surroundings, because the gate is no farther away than $t_{\rm ox}$. One extra electron raises the trap energies by at most $q^2/(AC_{\rm ox})$ in joules. The resulting reduction in the mean number of other trapped electrons, per extra electron, is then at most

$$\frac{qN_td}{C_{\rm ox}}=0.014,$$

where $N_t$ is per electronvolt. The mean spacing of active traps, $(N_tkTd)^{-1/2}$, is 359 nm, while the gate is within 10 nm. Independence is a good approximation for this density, though a close pair could still interact.

**Q.** Could traps beside the gate add a second source?

**A.** They could if they exchange electrons with the gate. Give them the same density, $\lambda$ and $\tau_0$, and measure their active depth from the gate. Their voltage step carries $x/t_{\rm ox}$ in place of $1-x/t_{\rm ox}$. At 1 Hz they would add 4.9% of the channel-side noise.

**Q.** How does the example stand beside a real transistor?

**A.** It resembles a silicon transistor with a fairly thick thermal oxide, and its parameters are rough. A trap density of $10^{17}$ cm$^{-3}$eV$^{-1}$ is on the high side for a good oxide of this kind; with ten times fewer traps, the average noise would be ten times lower. Real traps need not be uniform in depth, and their capture can involve lattice relaxation and a thermal barrier. Several assumptions move the number by a factor of two or more. Restricting the traps to elastic exchange multiplies the noise by 0.23 or less, while the chosen scattering coefficient multiplies it by 2.2 for charge at the interface and by roughly 1.35 at the active depth. A trap density that keeps its value at the interface but grows by a factor $e$ per nanometre multiplies the noise at 1 Hz by about $e^{1.81}\approx6$, because the active depth is 1.81 nm. The value $3.2\times10^{-11}$ V$^2$/Hz is thus an estimate of size for this model, and the numerical output below gives its ingredients. A measured $1/f$ slope alone cannot establish the depth distribution, or even that depth is what spreads the times. Traps at a single depth with capture barriers spread evenly in $E_b$ have $\tau=\tau_0e^{E_b/kT}$ and $\mathrm dE_b=kT\,\mathrm d\tau/\tau$, which gives the same $1/f$ law.

## Table of computed values

```
temperature: 300 K
thermal energy kT: 25.85 meV
trap density: 1e+17 cm^-3 eV^-1
gate W x L: 10 um x 1 um
oxide thickness, trap layer: 10 nm, 3 nm
barrier, mass: 3.1 eV, 0.42 m0
overdrive, drain voltage: 0.5 V, 0.05 V
mobility: 300 cm2/Vs
tunnelling length lambda: 0.08553 nm
lambda from lattice level width: 0.08554 nm
tau0: 1e-10 s
tau_max: 1.709e+05 s
simulated/formula, one trap: 0.996, 0.998
1% band, lower limit: 5.928e-05 Hz
1% band, upper limit: 2.5e+07 Hz
M = kT Nt A lambda: 2.211
f=1e-06 Hz: S_N=1.156e+06 /Hz, ratio to M/f=0.5227
f=1 Hz: S_N=2.211 /Hz, ratio to M/f=1.0000
f=1000 Hz: S_N=0.002211 /Hz, ratio to M/f=1.0000
f=1e+09 Hz: S_N=1.421e-09 /Hz, ratio to M/f=0.6429
plateau/M, elastic, spin, constant capture: 1.00000, 1.00000, 0.99999
variance of trapped number: 77.56
area under spectrum: 77.56
exponent if density grows e-fold per nm: 1.086
active depth at 1 Hz: 1.812 nm
active depth at 1 kHz: 1.221 nm
image factor at 1 Hz: 0.6706
image factor at 1 kHz: 0.7708
exponent with image factor near 1 Hz: 0.9791
oxide capacitance: 0.3453 uF/cm2
gate voltage step per electron: 4.64 uV
S_V at 1 Hz without image factor: 4.76e-11 V^2/Hz
S_V at 1 Hz: 3.192e-11 V^2/Hz
root S_V at 1 Hz: 5.65 uV/sqrt(Hz)
S_I/I^2 at 1 Hz: 1.415e-10 1/Hz
thermal noise at gate: 3.039e-15 V^2/Hz
crossing with thermal noise: 12.68 kHz
device spread: formula 0.124, random traps 0.124
M at 4.2 K: 0.03096
spread at 4.2 K: formula 1.045, random traps 1.048
oxide field: 1 MV/cm
lambda ratio, tilted/flat barrier: 1.029
log10 tunnelling factor, full oxide: -45.89
trap density energy scale: 0.2 eV
noise factor from that energy slope: 1.028
scattering coefficient: 1e+04 V s/C
noise factor, correlated mobility: 2.226
trap/oxide capacitance: 0.01392
spacing of active traps: 359.1 nm
capture barrier tried: 0.3 eV
active depth at 1 Hz with it: 0.8197 nm
image factor with it: 0.843
gate-side/channel-side noise, 1 Hz: 0.04925
channel electron density: 1.078e+12 cm^-2
subband edge above Fermi level, 300 K: 31.1 meV
active share above edge, 300 K: 0.231
active share above edge, 4.2 K: 1
```
